# Contrast of a positive resist from its onset and clearing doses

## Problem

A positive resist is exposed uniformly in several areas, each with a different dose \(D\), then baked and developed for a fixed time. The thickness left, divided by the thickness \(h\) before development, is \(T\). Thinning begins at \(D_0=10\) mJ/cm², and the film clears completely at \(D_{100}=20\) mJ/cm². Between these doses, \(T\) is taken to fall linearly with \(\log_{10}D\).

(a) Find the conventional contrast \(\gamma=-dT/d\log_{10}D\). What would the slope be with natural logarithms?

(b) A 500 nm film receives 15 mJ/cm². How much resist is left? Which dose leaves half the film?

(c) Each of the two doses is read with an independent standard error of 2 % of its own value. What is the relative error of \(\gamma\)?

(d) A sinusoidal image has the dose \(\bar D(1+M\cos\phi)\), where \(\phi\) is the phase across the pattern. What is the smallest modulation \(M\) for which the brightest points clear while the darkest points lose no resist?

(e) Suppose that the measured curve is rounded instead of straight. Which dose must then serve as \(D_0\)? Use a transparent film whose dissolution rate is proportional to \(D^n\).

(f) The film absorbs light with coefficient \(\alpha=0.50\) µm⁻¹ and is developed for 60 s. Find a development law that gives the straight line, and decide whether \(\gamma\) belongs to the resist material alone. Estimate the effects of unexposed dissolution, standing waves and a bake temperature error of 1 K.

## Solution

### (a) The contrast

A straight line in \(\log_{10}D\) that passes through \(T=1\) at \(D_0\), with slope \(-\gamma\), is

\[
T(D)=1-\gamma\log_{10}\frac{D}{D_0},\qquad D_0\le D\le D_{100}.
\]

Below \(D_0\) the idealized curve stays at \(T=1\), and above \(D_{100}\) it stays at \(T=0\). The minus sign in the definition makes the contrast of a positive resist a positive number. Setting \(T(D_{100})=0\) gives

\[
\gamma=\frac{1}{\log_{10}(D_{100}/D_0)}=\frac{1}{\log_{10}2}=\frac{1}{0.30103}=3.32 .
\]

Only the ratio of the doses enters, so \(\gamma\) has no unit, and a dose meter that reads every dose too high by the same factor does not alter it.

Since \(\ln D=\ln 10\,\log_{10}D\), the slope with respect to \(\ln D\) is smaller by the factor \(\ln10\):

\[
-\frac{dT}{d\ln D}=\frac{\gamma}{\ln10}=\frac{1}{\ln2}=1.44 .
\]

The two numbers describe the same curve, so a quoted contrast needs its logarithm stated. As \(D_{100}\) approaches \(D_0\), \(\gamma\) grows without limit and the resist becomes an ideal switch.

### (b) Partial exposure

At 15 mJ/cm²,

\[
T=1-\frac{\log_{10}1.5}{\log_{10}2}=0.415,
\]

which leaves \(0.415\times500\approx208\) nm. Although 15 mJ/cm² is midway between the two doses, less than half the film remains, because the line is straight in the logarithm of the dose. For \(T=1/2\),

\[
\log_{10}\frac{D}{D_0}=\frac{1}{2\gamma}=\frac12\log_{10}\frac{D_{100}}{D_0}
\quad\Longrightarrow\quad
D=\sqrt{D_0D_{100}}=14.1\ \text{mJ/cm}^2 .
\]

### (c) Error of the contrast

Let \(r=D_{100}/D_0\), so that \(\gamma=\ln10/\ln r\). Differentiating with respect to \(\ln r\) gives

\[
d\gamma=-\frac{\ln10}{(\ln r)^2}\,d\ln r .
\]

Dividing by \(\gamma\), and using \(d\ln r=dD_{100}/D_{100}-dD_0/D_0\),

\[
\frac{d\gamma}{\gamma}=-\frac{1}{\ln r}\left(\frac{dD_{100}}{D_{100}}-\frac{dD_0}{D_0}\right).
\]

Equal relative errors of the same sign cancel. Independent errors add in squares. With \(s=0.02\) for each dose,

\[
\frac{\sigma_\gamma}{\gamma}=\frac{\sqrt2\,s}{\ln r}=\frac{1.414\times0.02}{0.693}=0.041 .
\]

Thus \(\gamma=3.32\pm0.14\). As a test of this first-order formula, 200,000 pairs of normally distributed readings gave a relative spread of 4.11 %, against 4.08 % from the formula. The factor \(1/\ln r\) shows that a high contrast is hard to measure: the closer the two doses lie, the more a given reading error matters.

### (d) The image modulation required

Assume that each point develops vertically, according to its own dose. The brightest and darkest points then require

\[
\bar D(1+M)\ge D_{100},\qquad \bar D(1-M)\le D_0 .
\]

For \(M<1\), dividing the first condition by the second eliminates the mean dose:

\[
\frac{1+M}{1-M}\ge r
\quad\Longrightarrow\quad
1+M\ge r-rM
\quad\Longrightarrow\quad
M\ge\frac{r-1}{r+1}.
\]

Because \(r=10^{1/\gamma}\), the limit is

\[
M_{\min}=\frac{10^{1/\gamma}-1}{10^{1/\gamma}+1}=\frac{2-1}{2+1}=\frac13 .
\]

This value can be reached: with \(\bar D=15\) mJ/cm² and \(M=1/3\), the extreme doses are 20 and 10 mJ/cm². A scan over modulations in steps of 0.001 and over mean doses found 0.334 as the first workable value, as expected for that step.

At the limit, the resist clears only at the brightest points. An open space of finite width needs a larger modulation if the dark points are still to lose nothing. If some loss in the dark areas is acceptable, a smaller modulation can be used.

### (e) What "begins clearing" has to mean

In a transparent film the dose is the same at every depth. If the dissolution rate is proportional to \(D^n\), the depth removed in a fixed time is also proportional to \(D^n\). It equals the full thickness at \(D_{100}\), so

\[
T=1-\left(\frac{D}{D_{100}}\right)^n .
\]

This curve has no corner at low dose. Its slope is

\[
-\frac{dT}{d\log_{10}D}=n\ln10\left(\frac{D}{D_{100}}\right)^n,
\]

which equals \(n\ln10\) at clearing. The tangent there is \(T=-n\ln(D/D_{100})\). It reaches \(T=1\) at

\[
D_0=D_{100}\,e^{-1/n}.
\]

The contrast calculated from this extrapolated dose is

\[
\frac{1}{\log_{10}(D_{100}/D_0)}=\frac{\ln10}{1/n}=n\ln10,
\]

in agreement with the slope at clearing. For \(D_0=10\) and \(D_{100}=20\) mJ/cm², \(n=1/\ln2=1.44\), and the contrast is again 3.32.

The actual fraction lost at the extrapolated onset is

\[
\left(\frac{D_0}{D_{100}}\right)^n=e^{-1}=0.368 .
\]

More than a third of this film has gone at the dose called the onset. A loss of 1 % occurs much earlier, at

\[
D=20\times0.01^{1/n}=0.82\ \text{mJ/cm}^2 .
\]

Using that dose as \(D_0\) would give \(1/\log_{10}(20/0.82)=0.72\) instead of 3.32. The onset in the formula must therefore be the dose where the extrapolated straight part, here the tangent at clearing, meets \(T=1\). It coincides with the first loss of resist if the curve has a sharp corner, as assumed in (a).

### (f) Development, absorption and baking

**A law for the dissolving front.** Let \(z\) be the depth of the front below the original surface. Absorption reduces the dose at that depth to \(De^{-\alpha z}\). Suppose that resist dissolves at a rate proportional to the logarithm of the local dose above the threshold \(D_0\), and not at all below it:

\[
\frac{dz}{dt}=k\ln\frac{De^{-\alpha z}}{D_0}=k\,(L-\alpha z),\qquad L=\ln\frac{D}{D_0}\ge0 .
\]

This is a model law chosen because it leads to a straight contrast curve. To solve it, put \(y=L-\alpha z\). Then \(dy/dt=-\alpha\,dz/dt=-k\alpha y\), with \(y(0)=L\), so \(y=Le^{-k\alpha t}\) and

\[
z(t)=\frac{L}{\alpha}\left(1-e^{-k\alpha t}\right).
\]

Until the film clears, \(T=1-z/h\) is linear in \(L\), and therefore in \(\log_{10}D\). Since \(L=\ln10\,\log_{10}(D/D_0)\),

\[
\gamma=\ln10\;\frac{1-e^{-k\alpha t}}{\alpha h}.
\]

The contrast depends on film thickness, absorption and development time as well as on the rate coefficient \(k\). It is a property of the resist together with its process.

**Numbers for this film.** Here \(\alpha h=0.25\). Clearing at 20 mJ/cm² means \(z=h\) when \(L=\ln2\), so

\[
1-e^{-k\alpha t}=\frac{\alpha h}{\ln2}=\frac{0.25}{0.693}=0.361,
\qquad
k=-\frac{\ln(1-0.361)}{\alpha t}=14.9\ \text{nm/s}.
\]

In the transparent limit \(\alpha\to0\), the expansion \(1-e^{-k\alpha t}\approx k\alpha t\) gives \(\gamma\to\ln10\,kt/h=4.12\) for the same \(k\), \(t\) and \(h\). Absorption has lowered the contrast from 4.12 to 3.32, because the bottom of the film receives less dose than the top.

If thickness and development time are both doubled, with \(k\), \(\alpha\) and \(D_0\) fixed, the formula gives \(\gamma=2.72\), and the clearing dose rises to 23.3 mJ/cm². If instead only the time is lengthened, the exponential vanishes and \(\gamma\) approaches \(\ln10/(\alpha h)=9.2\). The clearing dose then approaches \(D_0e^{\alpha h}\), at which the bottom of the film just reaches the threshold. Unexposed resist also loses more thickness in a longer development, so this limit has a cost.

**Unexposed dissolution.** Let all resist dissolve at an additional constant rate \(v=0.10\) nm/s. In 60 s the unexposed film loses 6 nm, or 1.2 % of its thickness. Where the local dose exceeds the threshold, the total rate can be written as

\[
k\ln\frac{De^{-\alpha z}}{D_0}+v
=k\ln\frac{De^{-\alpha z}}{D_0e^{-v/k}} .
\]

The extra rate acts as a threshold lowered by the factor \(e^{-v/k}\). The clearing dose falls by the same factor, a change of −0.7 %.

**Standing waves.** Light reflected at the bottom of the film interferes with the incoming light. For vacuum wavelength 248 nm and refractive index 1.75, the period in depth is \(P=248/(2\times1.75)=70.9\) nm. With intensity reflectance \(R=0.01\), the amplitude ratio is \(\sqrt R=0.1\), and the relative modulation of the intensity is

\[
m=\frac{2\sqrt R}{1+R}=\frac{0.2}{1.01}=0.198 .
\]

Weakening of the reflected wave on its way up is neglected, which overestimates the modulation near the surface. Repeated reflection between the top and bottom of the film is also left out. For a resist surface in air, it would make the dose coupled into the film vary by about ±4 % with film thickness, shifting both doses by the same factor.

In a chemically amplified resist, exposure creates acid, and the acid drives the solubility reaction during the bake. Acid diffusion obeys \(\partial c/\partial t=\mathcal D\,\partial^2c/\partial z^2\), where \(c\) is the acid concentration and \(\mathcal D\) its diffusion coefficient. A component \(\cos(2\pi z/P)\) therefore decays as \(e^{-\mathcal D(2\pi/P)^2t}\). If \(\sigma\) is the rms diffusion length at the end of a bake of duration \(t_b\), then \(\sigma^2=2\mathcal Dt_b\), and the final exponent is

\[
x=\mathcal D\left(\frac{2\pi}{P}\right)^2t_b=\frac{2\pi^2\sigma^2}{P^2}=3.54
\quad\text{for }\sigma=30\ \text{nm}.
\]

A reaction of first order in acid responds to the acid concentration accumulated over the whole bake. With \(u=t/t_b\), the modulation is thus multiplied by

\[
\int_0^1e^{-xu}\,du=\frac{1-e^{-x}}{x}=0.274,
\]

which reduces it from 19.8 % to 5.4 %. With an intensity maximum placed at the bottom of the film, the front model gives a clearing dose 4.7 % higher without smoothing and 0.3 % higher with it. The dose rises because the front spends more extra time in the weakly exposed layers than it saves in the strongly exposed ones.

The dose of first loss is more sensitive. If an intensity minimum lies at the surface, this dose is larger by the factor \(1/(1-0.054)\), a rise of 5.7 % (the output labels it a rise of D0). It is not the extrapolated onset required in (e), because the standing wave puts ripples on the whole contrast curve. They also affect the tangent at clearing: with the smoothed wave and an intensity maximum at the bottom, the front model gives a slope there of about 3.8 instead of 3.32. A line fitted over several ripples is therefore safer than a tangent at one point. If the first-loss dose were nevertheless used as \(D_0\), with \(D_{100}\) held at 20 mJ/cm², the endpoint formula would give a value about 9 % above 3.32.

**Bake temperature.** Let \(p\) be the fraction of resist groups that still block dissolution. Assume that acid is proportional to dose, that none is lost or neutralized, and that the reaction is first order in both acid and \(p\):

\[
\frac{dp}{dt}=-K(\Theta)\,D\,p
\quad\Longrightarrow\quad
p(t_b)=e^{-K(\Theta)Dt_b}.
\]

Here \(\Theta\) is the absolute temperature and \(K\propto e^{-E_a/k_B\Theta}\), with activation energy \(E_a\) and Boltzmann constant \(k_B\). At fixed bake time, the same chemical state requires the same product \(KD\). A change from \(\Theta\) to \(\Theta'\) thus multiplies every required dose by

\[
\frac{D'}{D}=\frac{K(\Theta)}{K(\Theta')}=\exp\left[\frac{E_a}{k_B}\left(\frac1{\Theta'}-\frac1\Theta\right)\right].
\]

For \(E_a=1.0\) eV and a bake 1 K above 383 K (110 °C), both doses fall by 7.6 %. Their ratio is unchanged, so the contrast remains 3.32. In this model a small temperature error shifts the curve along the logarithmic dose axis without changing its slope.

**Comparison with real resists.** The film and bake values are rough figures for a chemically amplified resist exposed at 248 nm. Doses of tens of mJ/cm² are ordinary for such materials, but a contrast of 3.3 is low; roughly 5 to 10 is more typical. Real resists do not follow the logarithmic rate law with its sharp threshold, and many contain a base that neutralizes some of the acid, so the common scaling of doses with bake temperature is then not guaranteed. For the numbers used here, the way the onset is read matters greatly: the rounded curve in (e) gives 0.72 instead of 3.32 if the dose of 1 % loss is taken. In the front model of (f), absorption separates 3.32 from the transparent value 4.12, while doubling the development time alone would raise 3.32 to 5.4. The numerical output below lists the values used.

## Values computed for the example and the checks

```
onset dose D0: 10.0 mJ/cm^2
clearing dose D100: 20.0 mJ/cm^2
log10(D100/D0): 0.30103
contrast, base 10: 3.3219
contrast, natural log: 1.4427
dose tried: 15.0 mJ/cm^2
fraction left at that dose: 0.4150
film thickness: 500 nm
thickness left at that dose: 207.5 nm
half-thickness dose: 14.142 mJ/cm^2
error of each dose reading: 2.0 %
contrast error, formula: 4.08 %
contrast error, sampled: 4.11 %
critical modulation, formula: 0.3333
critical modulation, scan: 0.334
curved response, exponent n: 1.4427
curved response, tangent contrast: 3.3219
curved response, loss at D0: 36.8 %
curved response, 1% loss dose: 0.822 mJ/cm^2
contrast misread from 1% loss: 0.721
development time: 60 s
absorption coefficient: 0.50 1/um
absorption times thickness: 0.250
rate coefficient k: 14.911 nm/s
clearing dose, front model: 20.0000 mJ/cm^2
contrast, transparent limit: 4.120
contrast, double film and time: 2.723
D100, double film and time: 23.29 mJ/cm^2
unexposed dissolution rate: 0.10 nm/s
unexposed loss: 6.0 nm
unexposed loss: 1.20 % of film
D100 change, added dark rate: -0.67 %
wavelength: 248 nm
refractive index: 1.75
bottom reflectance: 1.0 %
standing-wave period: 70.9 nm
acid diffusion length: 30 nm
smoothing exponent x: 3.538
bake smoothing factor: 0.274
modulation before bake: 19.8 %
modulation after smoothing: 5.4 %
D100 change, unsmoothed wave: +4.71 %
D100 change, smoothed wave: +0.32 %
largest D0 rise, smoothed wave: 5.7 %
bake temperature: 383.15 K
bake time: 60 s
activation energy: 1.0 eV
dose change for +1 K bake: -7.58 %
contrast after +1 K bake: 3.3219
```
